# Waiting times for thermal release from an exponential trap distribution: a numerical check

```python
"""Waiting times for thermal release from exponentially distributed traps.

Result under test: for depths E with density exp(-E/theta0)/theta0 and
release rate nu*exp(-E/theta), the waiting-time density has the tail
alpha*Gamma(1+alpha)*nu**(-alpha)*t**(-1-alpha), alpha = theta/theta0 = T/T0.
The mean is alpha/((alpha-1)*nu) for T > T0 and infinite for T <= T0.
theta = k_B*T, theta0 = k_B*T0; nu = attempt frequency.
Inside the functions, rates are in units of nu and times in units of 1/nu.
A trapped fraction is the survival of a single capture into initially empty
traps. Retrapping is left out, so it is not the charge left in a film.
Median and mean waits of a few picoseconds depend on traps shallower than
about k_B*T, where an activated rate is not justified, so they are values of
the model only.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma, gammainc, erfcinv

k_ev = const.k / const.e
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9

# Rough model parameters for a polymer electron-beam resist film
temperature, trap_temperature, bake_temperature = 300.0, 600.0, 380.0  # K
attempt = 1e12            # 1/s
depth_limit = 1.0         # eV
thickness_nm = 50.0
trap_density, trapped_density = 1e19, 1e16   # 1/cm3
permittivity = 3.0        # relative
trap_half_width_nm = 0.5
hole_distance_nm = 5.0

theta = k_ev * temperature
theta0 = k_ev * trap_temperature
alpha = temperature / trap_temperature


def depth_average(function, th=theta, limit=None, points=6001):
    """Average function(rate) over the depth distribution by quadrature."""
    top = 60 * theta0 if limit is None else limit
    energy = np.linspace(0, top, points)
    rate = np.exp(-energy / th)
    weight = np.exp(-energy / theta0)
    return (simpson(weight * function(rate), x=energy)
            / simpson(weight, x=energy))


def density_direct(x, th=theta, limit=None):
    return depth_average(lambda r: r * np.exp(-r * x), th, limit)


def survival_direct(x, th=theta, limit=None, points=6001):
    return depth_average(lambda r: np.exp(-r * x), th, limit, points)


def density_formula(x, a):
    return a * x**(-1 - a) * gamma(1 + a) * gammainc(1 + a, x)


def survival_formula(x, a):
    return a * x**(-a) * gamma(a) * gammainc(a, x)


def log_slope(function, x, step=0.01):
    high, low = function(x * np.exp(step)), function(x * np.exp(-step))
    return np.log(high / low) / (2 * step)


def mean_by_time(survival, last):
    """Integrate the survival probability over time on a logarithmic grid."""
    log_x = np.linspace(np.log(1e-7), np.log(last), 3001)
    x = np.exp(log_x)
    values = np.array([survival(value) for value in x])
    return x[0] + simpson(x * values, x=log_x)


def close(value, target, tolerance):
    assert abs(value / target - 1) < tolerance, (value, target)


# Closed forms and tail exponent against the depth integral
slopes = {}
for temp in (300.0, 380.0, 600.0, 900.0):
    a, th = temp / trap_temperature, k_ev * temp
    for x in (0.3, 3.0, 1e3, 1e6):
        close(density_direct(x, th), density_formula(x, a), 1e-5)
        close(survival_direct(x, th), survival_formula(x, a), 1e-5)
    tail = a * gamma(1 + a) * 1e6**(-1 - a)
    close(density_direct(1e6, th), tail, 1e-5)
    slopes[temp] = log_slope(lambda x: density_direct(x, th), 1e6)
    assert abs(slopes[temp] + 1 + a) < 1e-4

# Finite mean above T0, from an integral over time
hot_means = {}
for temp in (900.0, 1200.0):
    a, th = temp / trap_temperature, k_ev * temp
    hot_means[temp] = mean_by_time(lambda x: survival_direct(x, th), 1e12)
    close(hot_means[temp], a / (a - 1), 1e-4)


# Mean of min(wait, window): power growth below T0, logarithm at T0
def window_mean_direct(window, th):
    return depth_average(lambda r: -np.expm1(-r * window) / r, th)


def window_mean_formula(window, a):
    return (gamma(1 + a) * window**(1 - a) - a) / (1 - a)


for window in (1e3, 1e6, 1e12):
    for temp in (temperature, bake_temperature):
        close(window_mean_direct(window, k_ev * temp),
              window_mean_formula(window, temp / trap_temperature), 1e-5)
    close(window_mean_direct(window, theta0),
          np.log(window) + np.euler_gamma, 1e-5)

# Small-s Laplace form; the next term is of relative order s**(1-alpha)
laplace_factor = np.pi * alpha / np.sin(np.pi * alpha)
small_s = 1e-8
close(depth_average(lambda r: small_s / (r + small_s)),
      laplace_factor * small_s**alpha, 1e-3)

# Random sampling: the average of n waits grows with n (alpha = 1/2)
rng = np.random.default_rng(12345)
sample_medians = {}
for count in (100, 1000):
    averages = []
    for block in range(8):
        depths = rng.exponential(theta0, (500, count))
        waits = rng.exponential(1.0, (500, count)) * np.exp(depths / theta)
        averages.append(waits.mean(axis=1))
    sampled = np.median(np.concatenate(averages))
    predicted = count * np.pi**2 / (16 * erfcinv(0.5)**2)
    # one standard error of this median is about 4 percent
    close(sampled, predicted, 0.16)
    sample_medians[count] = (sampled / attempt, predicted / attempt)

# A greatest trap depth restores the mean and ends the power law
cut_x = np.exp(depth_limit / theta)
cut_mean = (alpha * np.expm1((1 - alpha) * depth_limit / theta)
            / (1 - alpha) / -np.expm1(-depth_limit / theta0))
close(mean_by_time(lambda x: survival_direct(x, theta, depth_limit),
                   100 * cut_x), cut_mean, 1e-4)
slope_before, slope_after = [
    log_slope(lambda x: density_direct(x, theta, depth_limit), f * cut_x)
    for f in (0.01, 10.0)]
assert abs(slope_before + 1 + alpha) < 5e-3 and slope_after < -5

# Filled deep traps: Fermi occupation s/(r+s), s = exp(-E_F/theta)
filled = trapped_density / trap_density
fermi_s = (filled / laplace_factor)**(1 / alpha)
fermi_depth = -theta * np.log(fermi_s)
close(depth_average(lambda r: 1 / (1 + r / fermi_s)), filled, 2e-3)
empty_share = depth_average(lambda r: r / (r + fermi_s))


def survival_empty(x):
    return depth_average(
        lambda r: r / (r + fermi_s) * np.exp(-r * x)) / empty_share


filled_mean = filled / (1 - filled) / fermi_s
close(mean_by_time(survival_empty, 1e17), filled_mean, 2e-3)
filled_slope = log_slope(
    lambda x: depth_average(
        lambda r: r**2 / (r + fermi_s) * np.exp(-r * x)), 1e4 / fermi_s)
assert abs(filled_slope + 2 + alpha) < 5e-3

# Fields and uniform barrier lowering; the film field is the value at one face
# for evenly spread charge when all field lines leave through that face
eps = const.epsilon_0 * permittivity
areal_charge = const.e * trapped_density * 1e6 * thickness_nm * 1e-9
film_field = areal_charge / eps
hole_field = const.e / (4 * np.pi * eps * (hole_distance_nm * 1e-9)**2)
lowering = (film_field + hole_field) * trap_half_width_nm * 1e-9
late_factor = np.exp(-lowering / theta0)
boost = np.exp(lowering / theta)
lowered = depth_average(
    lambda r: np.exp(-np.minimum(r * boost, 1.0) * 1e6))
close(lowered / survival_direct(1e6), late_factor, 1e-5)

# Decay of a bound state outside a well, in atomic units
step = 0.05
position = np.arange(-1200, 1201) * step
potential = np.where(np.abs(position) < 3.0, -0.1, 0.0)
level, state = eigh_tridiagonal(
    1 / step**2 + potential, np.full(position.size - 1, -0.5 / step**2),
    select="i", select_range=(0, 0))
near, far = np.searchsorted(position, [10.0, 20.0])
decay = (np.log(state[near, 0]**2 / state[far, 0]**2)
         / (position[far] - position[near]))
close(decay, 2 * np.sqrt(-2 * level[0]), 1e-3)

# Depth beyond which tunnelling at equal prefactor beats thermal release, for
# a square barrier, as with a neutral acceptor. The Coulomb attraction of a hole
# lowers the barrier: at relative permittivity 3, with depth measured from the
# free level at the trap, this crossover falls to about 1.3 eV at 5 nm, where
# tunnelling is also faster below about 0.015 eV, and at 3 nm tunnelling is
# faster at all depths.
crossovers = {}
for distance in (hole_distance_nm, 3.0, 1.2):
    formula = (8 * (distance / bohr_nm)**2 * (theta / hartree_ev)**2
               * hartree_ev)

    def exponent_gap(energy):
        kappa = np.sqrt(2 * const.m_e * energy * const.e) / const.hbar
        return energy / theta - 2 * kappa * distance * 1e-9

    close(brentq(exponent_gap, 1e-3, 50.0), formula, 1e-6)
    crossovers[distance] = (formula, np.exp(formula / theta) / attempt)

# Prefactor growing as exp(E/E_c): finite mean if E_c is below a threshold
# and the growth has no ceiling; with a ceiling the mean diverges again
threshold = theta * theta0 / (theta0 - theta)
trial_energy = 0.04
theta_eff = 1 / (1 / theta - 1 / trial_energy)
alpha_eff = theta_eff / theta0
assert theta < trial_energy < threshold and alpha_eff > 1
compensated_mean = mean_by_time(
    lambda x: survival_direct(x, theta_eff), 1e14)
close(compensated_mean, alpha_eff / (alpha_eff - 1), 1e-3)
weak_energy = 1.5 * threshold
assert 1 / (1 / theta - 1 / weak_energy) < theta0

median = brentq(lambda x: survival_formula(x, alpha) - 0.5, 0.01, 100)
close(survival_direct(median), 0.5, 1e-5)
mesh_shift = abs(survival_direct(attempt, points=3001)
                 / survival_direct(attempt) - 1)
assert mesh_shift < 1e-5

print(f"Temperature T: {temperature:.0f} K; T0: {trap_temperature:.0f} K")
print(f"k_B T: {theta:.5f} eV; k_B T0: {theta0:.5f} eV")
print(f"alpha = T/T0: {alpha:.3f}; attempt frequency: {attempt:.1e} 1/s")
for temp, slope in slopes.items():
    print(f"Tail slope of density at {temp:.0f} K: {slope:.5f}")
tail_amplitude = alpha * gamma(1 + alpha) * attempt**(-alpha)
print(f"Tail amplitude at T: {tail_amplitude:.4e} s^{alpha:.1f}")
print(f"Median wait: {median / attempt:.3e} s")
for seconds in (1e-6, 1.0, 3600.0):
    x = seconds * attempt
    print(f"After {seconds:.0e} s: trapped fraction "
          f"{survival_formula(x, alpha):.3e}, windowed mean "
          f"{window_mean_formula(x, alpha) / attempt:.3e} s")
print(f"Windowed mean at T=T0, window 1 s: "
      f"{window_mean_direct(attempt, theta0) / attempt:.3e} s")
for temp, mean in hot_means.items():
    print(f"Mean wait at {temp:.0f} K: {mean / attempt:.4e} s")
for count, (sampled, predicted) in sample_medians.items():
    print(f"Median average of {count} waits: sampled {sampled:.3e} s, "
          f"predicted {predicted:.3e} s")
print(f"Depth limit: {depth_limit:.2f} eV; its release time: "
      f"{cut_x / attempt:.3e} s")
print(f"Mean wait with depth limit: {cut_mean / attempt:.3e} s")
print(f"Tail slope at 0.01 and 10 limit times: "
      f"{slope_before:.3f}, {slope_after:.2f}")
limited_hour = survival_direct(3600 * attempt, theta, depth_limit)
print(f"Trapped fraction after 1 h with depth limit: {limited_hour:.3e}")
print(f"Trap density: {trap_density:.1e} 1/cm3; trapped electrons: "
      f"{trapped_density:.1e} 1/cm3")
print(f"Fermi depth: {fermi_depth:.3f} eV; its release time: "
      f"{1 / fermi_s / attempt:.3e} s")
print(f"Mean wait, captures into empty traps: {filled_mean / attempt:.3e} s")
print(f"Tail slope beyond Fermi time: {filled_slope:.4f}")
print(f"Film thickness: {thickness_nm:.0f} nm; relative permittivity: "
      f"{permittivity:.1f}")
print(f"Net trapped charge: {areal_charge * 100:.4f} uC/cm2")
print(f"Film field: {film_field * 1e-8:.3f} MV/cm; field of hole at "
      f"{hole_distance_nm:.0f} nm: {hole_field * 1e-8:.3f} MV/cm")
print(f"Trap half-width: {trap_half_width_nm:.1f} nm; barrier lowering: "
      f"{lowering:.4f} eV")
print(f"Release-rate factor: {boost:.3f}; late-survival factor (unfilled traps): "
      f"{late_factor:.3f}")
for distance, (energy, seconds) in crossovers.items():
    print(f"Square-barrier tunnelling over {distance:.1f} nm wins beyond {energy:.3f} eV, "
          f"release time {seconds:.2e} s")
print(f"Prefactor energy E_c giving alpha_eff=1: {threshold:.4f} eV")
print(f"For E_c={trial_energy:.3f} eV: alpha_eff={alpha_eff:.3f}, mean "
      f"{compensated_mean / attempt:.3e} s")
bake_alpha = bake_temperature / trap_temperature
bake_fraction = survival_formula(3600 * attempt, bake_alpha)
print(f"At {bake_temperature:.0f} K: alpha={bake_alpha:.3f}, trapped "
      f"fraction after 1 h {bake_fraction:.3e}")
print(f"Relative shift on halving the energy mesh: {mesh_shift:.1e}")
print("all tests passed")
```

It prints:

```
Temperature T: 300 K; T0: 600 K
k_B T: 0.02585 eV; k_B T0: 0.05170 eV
alpha = T/T0: 0.500; attempt frequency: 1.0e+12 1/s
Tail slope of density at 300 K: -1.50000
Tail slope of density at 380 K: -1.63333
Tail slope of density at 600 K: -2.00000
Tail slope of density at 900 K: -2.50000
Tail amplitude at T: 4.4311e-07 s^0.5
Median wait: 3.058e-12 s
After 1e-06 s: trapped fraction 8.862e-04, windowed mean 1.771e-09 s
After 1e+00 s: trapped fraction 8.862e-07, windowed mean 1.772e-06 s
After 4e+03 s: trapped fraction 1.477e-08, windowed mean 1.063e-04 s
Windowed mean at T=T0, window 1 s: 2.821e-11 s
Mean wait at 900 K: 3.0000e-12 s
Mean wait at 1200 K: 2.0000e-12 s
Median average of 100 waits: sampled 2.551e-10 s, predicted 2.712e-10 s
Median average of 1000 waits: sampled 2.950e-09 s, predicted 2.712e-09 s
Depth limit: 1.00 eV; its release time: 6.299e+04 s
Mean wait with depth limit: 2.510e-04 s
Tail slope at 0.01 and 10 limit times: -1.501, -11.04
Trapped fraction after 1 h with depth limit: 1.086e-08
Trap density: 1.0e+19 1/cm3; trapped electrons: 1.0e+16 1/cm3
Fermi depth: 0.381 eV; its release time: 2.467e-06 s
Mean wait, captures into empty traps: 2.470e-09 s
Tail slope beyond Fermi time: -2.4998
Film thickness: 50 nm; relative permittivity: 3.0
Net trapped charge: 0.0080 uC/cm2
Film field: 0.030 MV/cm; field of hole at 5 nm: 0.192 MV/cm
Trap half-width: 0.5 nm; barrier lowering: 0.0111 eV
Release-rate factor: 1.537; late-survival factor (unfilled traps): 0.807
Square-barrier tunnelling over 5.0 nm wins beyond 1.754 eV, release time 2.94e+17 s
Square-barrier tunnelling over 3.0 nm wins beyond 0.631 eV, release time 4.06e-02 s
Square-barrier tunnelling over 1.2 nm wins beyond 0.101 eV, release time 4.98e-11 s
Prefactor energy E_c giving alpha_eff=1: 0.0517 eV
For E_c=0.040 eV: alpha_eff=1.414, mean 3.418e-12 s
At 380 K: alpha=0.633, trapped fraction after 1 h 1.261e-10
Relative shift on halving the energy mesh: 8.3e-10
all tests passed
```
